# Why is the solvent-averaged potential a cavity work, and what does it do to an N₂ bond?

**Question**

Two solutes at infinite dilution have a direct pair potential $u(r)$ and a pair distribution function $g(r)$. Define $W(r)=-k_BT\ln g(r)$. How do I get from this definition to a force, and to the work of making cavities in the solvent? A hard-sphere solvent has zero potential energy in every allowed configuration, so how can it pull on anything? I would like to see this carried through for the stretching of the N₂ bond.

**Answer**

The solvent pulls because the statistical weight of its allowed configurations depends on the separation of the solutes. The six problems below derive this dependence and apply it to the bond.

**Premises and conventions.** The solvent is a classical, homogeneous, isotropic fluid whose correlations decay with distance. It is held at fixed temperature and chemical potential in a volume that tends to infinity. The pure solvent has number density $\rho$, the symbol $\langle\cdots\rangle_0$ is its grand canonical average, and $\beta=1/k_BT$.

Two identical spherical solutes sit at $\mathbf r_1$ and $\mathbf r_2$, a distance $r$ apart. Infinite dilution means that no third solute is counted. With solvent centres at $\mathbf x_j$, the potential energy is

$$U=U_0+\psi_1+\psi_2+u(r),\qquad \psi_i=\sum_j\phi(|\mathbf x_j-\mathbf r_i|).$$

Here $U_0$ is the energy of the solvent by itself. The solute–solvent potential $\phi$ is short-ranged and does not change with $r$, and $u\to0$ as $r\to\infty$. The unit vector $\mathbf e$ points from solute 1 to solute 2, so a positive force along $\mathbf e$ on solute 2 pushes the pair apart.

## Problem 1. Express $W$ through works of insertion

*Find the reversible work of inserting one fixed solute, and that of inserting a pair fixed at distance $r$. Relate both to $g(r)$.*

**Solution.** Switching on $\psi_1$ multiplies the grand partition function of the solvent by $\langle e^{-\beta\psi_1}\rangle_0$. The reversible work is the change in grand potential, so for one solute and for the pair

$$\mu_1^*=-k_BT\ln\langle e^{-\beta\psi_1}\rangle_0,\qquad \mu_2^*(r)=-k_BT\ln\langle e^{-\beta(\psi_1+\psi_2)}\rangle_0 .$$

By this convention $\mu_2^*$ does not include the direct energy $u$.

Now let the solutes move. Summing the Boltzmann factor over the solvent configurations gives their joint probability density:

$$g(r)\propto e^{-\beta u(r)}\,\langle e^{-\beta(\psi_1+\psi_2)}\rangle_0=e^{-\beta[u(r)+\mu_2^*(r)]}.$$

At large $r$ the surroundings of the two solutes are independent. The average then factorises, and $\mu_2^*\to2\mu_1^*$. The normalisation $g(\infty)=1$ fixes the constant of proportionality as $e^{2\beta\mu_1^*}$, and therefore

$$\boxed{W(r)=u(r)+\delta W(r),\qquad \delta W(r)=\mu_2^*(r)-2\mu_1^*}\tag{1}$$

The cavity function $y=g\,e^{\beta u}$ follows at once:

$$y(r)=e^{-\beta\,\delta W(r)}=\frac{\langle e^{-\beta(\psi_1+\psi_2)}\rangle_0}{\langle e^{-\beta\psi_1}\rangle_0^{\,2}}.\tag{2}$$

The right side does not contain $u$. It thus defines $y$ even where $u$ is infinite, and the same $\delta W$ applies to two free solutes and to two atoms joined by a bond.

## Problem 2. Show that $-dW/dr$ is the mean force

*Hold solute 1 fixed and displace solute 2 along $\mathbf e$. Take $\phi$ to be differentiable.*

**Solution.** Neither $\mu_1^*$ nor $\psi_1$ depends on $\mathbf r_2$. Differentiating the logarithm in $\mu_2^*$ gives

$$-\frac{dW}{dr}=-u'(r)+\frac{\big\langle(-\mathbf e\cdot\nabla_2\psi_2)\,e^{-\beta(\psi_1+\psi_2)}\big\rangle_0}{\big\langle e^{-\beta(\psi_1+\psi_2)}\big\rangle_0}.$$

The weight $e^{-\beta(\psi_1+\psi_2)}$ turns the pure-solvent average into the equilibrium average $\langle\cdots\rangle_r$ around the fixed pair. Hence

$$-\frac{dW}{dr}=-u'(r)+F_s(r),\qquad F_s=\langle-\mathbf e\cdot\nabla_2\psi_2\rangle_r=-\frac{d\,\delta W}{dr}.\tag{3}$$

The total mean force on solute 2 is the direct force plus the averaged force $F_s$ of the solvent. Integrating (3) shows that $W(r)$ is the reversible work of bringing the solutes from infinity to $r$.

## Problem 3. Hard solutes and the value of $y(0)$

*Let the solutes be hard spheres of diameter $\sigma_a$ in a solvent of hard spheres of diameter $\sigma_s$. Interpret $\mu_1^*$ and $\mu_2^*$, and find $y(0)$.*

**Solution.** A solvent centre cannot come closer to a solute centre than

$$R=\tfrac12(\sigma_a+\sigma_s).$$

Call the sphere of radius $R$ around a solute its exclusion sphere. The factor $e^{-\beta\psi_i}$ equals 1 when this sphere contains no solvent centre and 0 otherwise. It follows that

$$\mu_1^*=-k_BT\ln P_1,\qquad \mu_2^*(r)=-k_BT\ln P_2(r),$$

where $P_1$ is the probability of finding one exclusion sphere empty in the pure solvent, and $P_2(r)$ is that of finding the union of the two empty. Both insertion works are works of opening a cavity. By (1), $\delta W$ is the work for the joint cavity minus the work for two distant ones.

At $r=0$ the two spheres coincide, so $P_2(0)=P_1$. Equation (2) gives $y(0)=P_1/P_1^2$, that is,

$$\boxed{y(0)=e^{\beta\mu_1^*},\qquad \delta W(0)=-\mu_1^*}\tag{4}$$

No expansion in density was used. Since the union contains each sphere, $P_2(r)\le P_1$, and so $y(r)\le y(0)$ at every separation.

## Problem 4. The dilute solvent

*Find $\delta W$ and $F_s$ to first order in $\rho$.*

**Solution.** Let $n$ be the number of solvent centres in a region of volume $v$. The sum $\sum_j(-1)^j\binom nj$ equals 1 for $n=0$ and 0 for $n>0$. Its average is the probability that the region is empty:

$$P=1-\langle n\rangle_0+\tfrac12\langle n(n-1)\rangle_0-\cdots$$

Here $\langle n\rangle_0=\rho v$. The later terms are integrals of the two-particle and higher densities, which are of order $\rho^2$ and higher. The cavity work is then

$$-k_BT\ln P=\rho k_BT\,v+O(\rho^2).$$

One exclusion sphere has volume $v_1=\tfrac43\pi R^3$. The union of two has volume $2v_1-v_{\rm ov}$, where $v_{\rm ov}$ is the overlap of the two exclusion spheres. For $r\le2R$ this overlap consists of two caps, each cut off at a distance $r/2$ from the centre of its sphere:

$$v_{\rm ov}(r)=2\int_{r/2}^{R}\pi(R^2-z^2)\,dz=\frac{4\pi}{3}R^3-\pi R^2r+\frac{\pi}{12}r^3 .\tag{5}$$

For $r>2R$ it vanishes. Inserting the two volumes into (1) gives, to first order in $\rho$,

$$\boxed{\delta W(r)=-\rho k_BT\,v_{\rm ov}(r)}\tag{6}$$

At $r=0$ this is $-\rho k_BT\,v_1=-\mu_1^*$, in agreement with (4). Differentiation gives the solvent force for $0<r\le2R$:

$$F_s(r)=-\rho k_BT\,\pi\left(R^2-\frac{r^2}{4}\right).\tag{7}$$

The force is attractive, because moving the solutes together frees volume for the solvent.

## Problem 5. Recover the force from the contact density

*Evaluate the average in (3) directly for hard solutes, and compare with (7).*

**Solution.** Let $\rho_r(\mathbf x)$ be the solvent density around the fixed pair. Let $s=|\mathbf x-\mathbf r_2|$, and let $\theta$ be the angle between $\mathbf x-\mathbf r_2$ and $\mathbf e$. Equation (3) becomes

$$F_s=\int\rho_r(\mathbf x)\,\phi'(s)\cos\theta\,d^3x .$$

Write $\rho_r=t(\mathbf x)\,e^{-\beta\phi(s)}$. The factor $t$ contains the Boltzmann factor of solute 1 and an average over the other solvent particles, and it stays continuous across the wall of solute 2. As $\phi$ steepens to a hard wall, $e^{-\beta\phi}$ becomes a unit step, so

$$\phi'\,e^{-\beta\phi}=-k_BT\,\frac{d}{ds}e^{-\beta\phi}\;\longrightarrow\;-k_BT\,\delta(s-R).$$

The force reduces to an integral over the exclusion sphere of solute 2,

$$F_s=-k_BT\oint\rho_c(\theta)\cos\theta\,dS,$$

with $\rho_c$ the density just outside it. The solvent thus presses on the sphere with a local pressure $k_BT\rho_c$.

A point of this surface has squared distance $r^2+R^2+2rR\cos\theta$ from solute 1. It lies inside the other exclusion sphere when $\cos\theta<-r/2R$, and there $\rho_c=0$. On the remaining surface $\rho_c=\rho$ to first order. Therefore

$$F_s=-\rho k_BT\,2\pi R^2\int_{-r/2R}^{1}\cos\theta\;d(\cos\theta)=-\rho k_BT\,\pi\left(R^2-\frac{r^2}{4}\right),$$

which is (7). The attraction is the pressure $\rho k_BT$ acting on the area of the circle in which the two exclusion spheres meet.

## Problem 6. Stretch the N₂ bond

*Model N₂ as two atoms that are hard spheres toward the solvent and are bound to each other by the Morse potential*

$$u(r)=D\left[e^{-2a(r-r_e)}-2e^{-a(r-r_e)}\right].$$

*The assumed model parameters are* $D$ = 10 eV, $a$ = 27 nm⁻¹, $r_e$ = 0.11 nm, $\sigma_a$ = 0.30 nm *and* $\sigma_s$ = 0.40 nm. *The solvent is at* $T$ = 300 K *and* $\rho$ = 0.5 nm⁻³. *To first order in $\rho$, find (a) the solvent potential and force, (b) the work of stretching from $r_e$ to* $r_b$ = 0.12 nm, *and (c) the changes in the position, depth and curvature of the minimum of $W$.*

**Solution.**

**(a)** The exclusion radius is $R$ = 0.350 nm, the packing fraction is $\pi\rho\sigma_s^3/6$ = 0.0168, and $\rho k_BT$ = 2.07 × 10⁶ Pa. Equations (5) to (7) give:

| $r$ | $v_{\rm ov}$ (nm³) | $\ln y=-\beta\,\delta W$ | $F_s$ (N) |
|---|---|---|---|
| $r\to0$ | 0.180 | 0.0898 | −7.97 × 10⁻¹³ |
| $r_e$ | 0.138 | 0.0688 | −7.77 × 10⁻¹³ |
| $R$ | 0.0561 | 0.0281 | −5.98 × 10⁻¹³ |
| $2R$ | 0 | 0 | 0 |

By (4), the entry for $\ln y$ in the first row is also $\beta\mu_1^*$ for a single atom.

**(b)** Stretching enlarges the cavity. For $r_b\le2R$, equations (1) and (6) give

$$W(r_b)-W(r_e)=D\left[1-e^{-a(r_b-r_e)}\right]^2+\rho k_BT\,\pi\left[R^2(r_b-r_e)-\frac{r_b^3-r_e^3}{12}\right].$$

The bond term is 0.560 eV, and the cavity term adds 0.0484 meV.

**(c)** Let $f=-F_s(r_e)=\rho k_BT\,\pi(R^2-r_e^2/4)$ be the compressive force at $r_e$. The Morse potential has

$$u'(r_e)=0,\qquad u''(r_e)=\kappa=2Da^2,\qquad u'''(r_e)=-3a\kappa,$$

with $\kappa$ = 2340 N/m. To first order in $\rho$, the condition $W'(r_e+\Delta r)=0$ reads $\kappa\,\Delta r+f=0$. Hence

$$\Delta r=-\frac{f}{\kappa}=-\frac{\pi\rho k_BT\,(R^2-r_e^2/4)}{2Da^2},$$

which is −3.33 × 10⁻¹⁶ m.

This displacement changes $W$ by $-f^2/2\kappa$, a term of second order in $\rho$. To first order the well is therefore deeper by $-\delta W(r_e)=\rho k_BT\,v_{\rm ov}(r_e)$ = 1.78 meV. This is the extra reversible work of separating the atoms completely in the solvent.

The curvature at the new minimum changes by

$$\Delta\kappa=u'''(r_e)\,\Delta r+\delta W''(r_e)=3af-\frac{\pi}{2}\rho k_BT\,r_e .$$

The first term, 0.0630 N/m, arises because the solvent pushes the atoms to a more strongly curved part of the Morse potential. The second, −3.58 × 10⁻⁴ N/m, is the curvature of the cavity work itself. The first is the larger in magnitude, and together they give $\Delta\kappa/\kappa$ = 2.68 × 10⁻⁵.

These results belong to the assumed model, with the nuclei held at each separation, the solvent in equilibrium around them and terms of first order in $\rho$ kept. Under those premises the hard-sphere solvent shortens the N₂ bond, deepens its well and increases its static stiffness.